# Negative Hartree-Fock compressibility and gate capacitance of a two-dimensional electron gas: test program

```python
"""Hartree-Fock inverse compressibility of an unpolarised 2D electron gas.

Result under test (one parabolic valley, two spins, T = 0, Gaussian units):
    dmu/dn = (pi hbar^2/m) (1 - sqrt(2) rs/pi),   1/K = n^2 dmu/dn,
negative for rs > pi/sqrt(2); with a gate at distance d,
    C = kappa / (4 pi (d + dq)),   dq = (aB/4) (1 - sqrt(2) rs/pi).
n: sheet density, mu: chemical potential without the uniform Hartree term,
aB = kappa hbar^2/(m e^2), rs = 1/(aB sqrt(pi n)), kF = sqrt(2 pi n).
Tests use effective atomic units: hbar = m = e^2/kappa = aB = 1.
The example uses meV and nm, with e^2/kappa taken from SI constants.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j1, ellipe, ellipkm1, erfc

pi = np.pi
RS_CRIT = pi / np.sqrt(2)

# Composite Gauss-Legendre grid for x = k r, and the exchange hole shape
g, gw = np.polynomial.legendre.leggauss(10)
PANELS = 3000
x = (np.arange(PANELS)[:, None] + (g + 1) / 2).ravel()
wx = np.tile(gw / 2, PANELS)
hole = (2 * j1(x) / x) ** 2


def density(rs):
    return 1 / (pi * rs**2)


def exchange_density(ns, gate=None):
    """Exchange energy per area of one spin species, from its real-space hole."""
    k = np.sqrt(4 * pi * ns)
    r = x / k
    v = 1 / r
    if gate is not None:
        v = v - 1 / np.sqrt(r**2 + 4 * gate**2)
    return -0.5 * ns**2 * np.sum(wx * 2 * pi * r * v * hole) / k


def energy_density(n, zeta=0.0):
    """Kinetic plus exchange energy per area at spin polarisation zeta."""
    total = 0.0
    for s in (1, -1):
        ns = n * (1 + s * zeta) / 2
        if ns > 0:
            k = np.sqrt(4 * pi * ns)
            total += quad(lambda p: p**3 / (4 * pi), 0, k)[0]
            total += exchange_density(ns)
    return total


def second_derivative(f, at, h):
    return (-f(at + 2*h) + 16*f(at + h) - 30*f(at)
            + 16*f(at - h) - f(at - 2*h)) / (12 * h**2)


def stiffness(rs, zeta=0.0):
    """dmu/dn from finite differences of the quadrature energy."""
    n = density(rs)
    return second_derivative(lambda y: energy_density(y, zeta), n, 0.01 * n)


# Exchange energy per electron and inverse compressibility
n1 = density(1.0)
ex_num = 2 * exchange_density(n1 / 2) / n1
assert abs(ex_num + 4 * np.sqrt(2) / (3 * pi)) < 1e-6
for rs_test in (0.5, 1.0, 2.0, 4.0, 10.0):
    assert abs(stiffness(rs_test) - pi * (1 - rs_test / RS_CRIT)) < 1e-4
rs_zero = brentq(stiffness, 1, 4)
assert abs(rs_zero - RS_CRIT) < 1e-4


# Self-energy by direct integration over the filled disc, kF = 1
def sigma(k):
    def ring(p):
        m1 = max(((k - p) / (k + p)) ** 2, 1e-300)
        return -(4 * p / (k + p)) * ellipkm1(m1) / (2 * pi)
    value = quad(ring, 0, k, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    if k < 1:
        value += quad(ring, k, 1, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return value


for k_test in (0.3, 0.7, 1.0):
    assert abs(sigma(k_test) + 2 / pi * ellipe(k_test**2)) < 1e-7
nk = 1 / (2 * pi)
hk = 1e-3 * nk
mu_x = (2*exchange_density((nk + hk)/2) - 2*exchange_density((nk - hk)/2)) / (2*hk)
assert abs(mu_x - sigma(1.0)) < 1e-5
slopes = [(sigma(1.0) - sigma(1 - t)) / t for t in (1e-2, 1e-3, 1e-4)]
slope_step = slopes[2] - slopes[1]
assert abs(slope_step / (np.log(10) / pi) - 1) < 0.02

# Image-charge potential of a sheet, then capacitance by energy minimisation
sheet = quad(lambda r: 2*pi*(1 - r/np.sqrt(r*r + 4)), 0, np.inf)[0]
assert abs(sheet - 4 * pi) < 1e-6
d_t, rs_t = 2.0, 4.0
n_t = density(rs_t)
h_t = 1e-3 * n_t
v_t = ((energy_density(n_t + h_t) - energy_density(n_t - h_t)) / (2 * h_t)
       + sheet * d_t * n_t)


def density_at(v):
    def grand(n):
        return energy_density(n) + 0.5 * sheet * d_t * n**2 - n * v
    return minimize_scalar(grand, bounds=(0.5*n_t, 2*n_t), method="bounded",
                           options={"xatol": 1e-11}).x


cap_num = (density_at(1.02 * v_t) - density_at(0.98 * v_t)) / (0.04 * v_t)
cap_formula = 1 / (4 * pi * (d_t + 0.25 * (1 - rs_t / RS_CRIT)))
assert abs(cap_num / cap_formula - 1) < 3e-4
cap_gain_test = cap_num * 4 * pi * d_t
assert cap_gain_test > 1.05

# Spin: global crossing, local instability, polarised compressibility
rs_cross = brentq(lambda r: energy_density(density(r), 1.0)
                  - energy_density(density(r)), 1, 3)
assert abs(rs_cross - 3*pi / (8*np.sqrt(2)*(np.sqrt(2) - 1))) < 1e-4
rs_spin = brentq(lambda r: second_derivative(
    lambda z: energy_density(density(r), z), 0.0, 0.02), 1, 4)
assert abs(rs_spin - RS_CRIT) < 1e-3
rs_pol = brentq(lambda r: stiffness(r, 1.0), 2, 5)
assert abs(rs_pol - pi) < 1e-4

# Modified interaction: Fermi-circle average against real-space differences
t_nodes, t_w = np.polynomial.legendre.leggauss(48)
theta = (t_nodes + 1) * pi / 4
theta_w = t_w * pi / 4


def circle_average(weight, kf):
    vals = np.array([weight(2 * kf * np.sin(t)) for t in theta])
    return np.sum(theta_w * np.sin(theta) * vals)


for rs_test, d_test in ((1.0, 0.5), (4.0, 2.0)):
    n_test, kf_test = density(rs_test), np.sqrt(2) / rs_test
    direct = second_derivative(lambda y: 2 * exchange_density(y/2, d_test),
                               n_test, 0.01 * n_test)
    avg = circle_average(lambda q: 1 - np.exp(-2*q*d_test), kf_test)
    assert abs(direct / (-2 / kf_test * avg) - 1) < 1e-3


# Correlation of the unpolarised fluid: Attaccalite-Moroni-Gori-Giorgi-Bachelet
def correlation(rs):
    a0, h0 = -0.1925, 0.01747
    top = 0.0863136*rs + 0.0572384*rs**2 - a0*h0*rs**3
    low = 1.0022*rs - 0.02069*rs**1.5 + 0.33997*rs**2 + h0*rs**3
    return a0 + top * np.log1p(1 / low)


def correlation_stiffness(rs):
    n = density(rs)
    return second_derivative(lambda y: y * correlation(1/np.sqrt(pi*y)), n, 0.01*n)


# Dilute limit must approach the triangular crystal, summed here by Ewald
side = np.sqrt(2 / np.sqrt(3))
lattice = [side * np.sqrt(i*i + i*j + j*j) for i in range(-4, 5)
           for j in range(-4, 5) if (i, j) != (0, 0)]
crystal = (-2 + sum(erfc(np.sqrt(pi) * R) / R for R in lattice)) / np.sqrt(pi)
dilute = 1e4 * correlation(1e4) + ex_num
assert abs(dilute / crystal - 1) < 0.05
rs_corr = brentq(lambda r: stiffness(r) + correlation_stiffness(r), 1, 3)
assert rs_corr < RS_CRIT


# Thermal factor of the kinetic part, tested from Fermi occupation at EF = 1
def thermal_factor(tf_over_t):
    return 1 / (1 - np.exp(-tf_over_t))


temp = 0.5
mu_temp = temp * np.log(np.exp(1 / temp) - 1)


def filling(mu):
    return quad(lambda e: 1 / (np.exp((e - mu) / temp) + 1), 0, 40)[0]


assert abs(filling(mu_temp) - 1) < 1e-7
dn_dmu = (filling(mu_temp + 1e-3) - filling(mu_temp - 1e-3)) / 2e-3
assert abs(1 / dn_dmu - thermal_factor(1 / temp)) < 1e-5

# Worked example: gated GaAs quantum well, rough typical inputs
mass, kappa = 0.067, 12.9
width, d = 10.0, 100.0                   # nm
n10, T = 2.0, 0.3                       # 1e10 cm^-2, K
gap_eV, barrier_eV = 1.5, 0.3
mobility, breakdown = 1e6, 0.4          # cm2/Vs, MV/cm
hb2m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e21       # meV nm^2
coul = sc.e / (4 * pi * sc.epsilon_0 * kappa) * 1e12    # meV nm
aB = hb2m / coul
n = n10 * 1e-4                          # nm^-2
rs = 1 / (aB * np.sqrt(pi * n))
kF = np.sqrt(2 * pi * n)
EF = pi * hb2m * n
TF = EF * 1e-3 * sc.e / sc.k
kin = pi * hb2m
exch = -2 * coul / kF
dmudn = kin + exch
dq = dmudn / (4 * pi * coul)
assert abs(dq / (aB * stiffness(rs) / (4 * pi)) - 1) < 1e-3
n_crit = 1 / (pi * (aB * RS_CRIT)**2) * 1e4


def capacitance(length):
    return sc.epsilon_0 * kappa / (length * 1e-9) * 1e5  # nF/cm2


C_geo, C = capacitance(d), capacitance(d + dq)
assert dq < 0 < d + dq and C > C_geo
rs_div = RS_CRIT * (1 + 4 * d / aB)
assert abs(stiffness(rs_div) / (4 * pi) + d / aB) < 1e-3

# Finite well: lowest sine state, gate plane at z = 0
M = 200
u = (np.arange(M) + 0.5) / M
rho = 2 * np.sin(pi * u)**2 / M
z = d - width / 2 + width * u
pair = np.outer(rho, rho)
apart = np.abs(z[:, None] - z[None, :])
both = z[:, None] + z[None, :]
d_profile = np.sum(pair * np.minimum(z[:, None], z[None, :]))
avg_thick = circle_average(lambda q: np.sum(pair * np.exp(-q * apart)), kF)
avg_gate = circle_average(lambda q: 1 - np.exp(-2 * q * d), kF)
avg_full = circle_average(
    lambda q: np.sum(pair * (np.exp(-q*apart) - np.exp(-q*both))), kF)
lx = exch / (4 * pi * coul)
dq_full = aB / 4 + lx * avg_full

# Deformation of the well state by the Hartree field, by diagonalisation
E1 = hb2m * pi**2 / (2 * width**2)
VH = 4 * pi * coul * n * (np.minimum(z[:, None], z[None, :]) @ rho)
levels = np.arange(1, 13)
states = np.sqrt(2 / M) * np.sin(pi * np.outer(levels, u))
VH = VH - np.sum(rho * VH)
ham = np.diag(E1 * levels**2.0) + (states * VH) @ states.T
e_def = np.linalg.eigvalsh(ham)[0] - ham[0, 0]
dq_def = 6 * e_def / n / (4 * pi * coul)   # energy per electron grows as n^2

dq_corr = aB * correlation_stiffness(rs) / (4 * pi)
dq_pol = aB * stiffness(rs, 1.0) / (4 * pi)
T_zero = -TF / np.log(1 - RS_CRIT / rs)
field = sc.e * n * 1e18 / (sc.epsilon_0 * kappa) * 1e-8   # MV/cm
tau = mass * sc.m_e * mobility * 1e-4 / sc.e
broad = sc.hbar / tau / sc.e * 1e3
decay = np.sqrt(2 * barrier_eV * 1e3 / hb2m)
log_tunnel = -2 * decay * (d - width / 2) / np.log(10)

print(f"exchange energy per electron at rs=1: {ex_num:.5f} e^2/(kappa aB)")
print(f"rs where dmu/dn = 0, numerical: {rs_zero:.4f}; pi/sqrt2: {RS_CRIT:.4f}")
print(f"self-energy at kF: {sigma(1.0):.5f} e^2 kF/kappa")
print("self-energy slope near kF, offsets 1e-2,1e-3,1e-4 kF: "
      + ", ".join(f"{s:.3f}" for s in slopes) + " e^2/kappa")
print(f"test d=2aB, rs=4: C/C_geo from minimisation {cap_gain_test:.4f}")
print(f"test d=2aB, rs=4: C/C_geo from formula {cap_formula*4*pi*d_t:.4f}")
print(f"HF polarised energy lower above rs = {rs_cross:.4f}")
print(f"HF local spin instability at rs = {rs_spin:.4f}")
print(f"HF polarised dmu/dn = 0 at rs = {rs_pol:.4f}")
print(f"unpolarised dmu/dn = 0 with correlation at rs = {rs_corr:.3f}")
print(f"dilute limit rs*(ex+ec): fit {dilute:.3f}, crystal {crystal:.3f} Hartree*")
print(f"GaAs inputs (rough): mass {mass} m_e, kappa {kappa}")
print(f"well width {width:.0f} nm, gate to centre {d:.0f} nm, T {T} K")
print(f"density: {n10:.1f}e10 cm^-2")
print(f"effective Bohr radius: {aB:.2f} nm")
print(f"rs: {rs:.3f}; kF: {kF:.4f} nm^-1")
print(f"kinetic Fermi energy: {EF:.3f} meV = {TF:.2f} K")
print(f"critical density: {n_crit:.2f}e10 cm^-2")
print(f"kinetic part of dmu/dn: {kin*1e-4:.4f} meV per 1e10 cm^-2")
print(f"exchange part of dmu/dn: {exch*1e-4:.4f} meV per 1e10 cm^-2")
print(f"total dmu/dn: {dmudn*1e-4:.4f} meV per 1e10 cm^-2")
print(f"1/K = n^2 dmu/dn: {n*n*dmudn*sc.e*1e-3*1e18*1e9:.2f} nN/m")
print(f"length dq: {dq:.3f} nm")
print(f"geometric C: {C_geo:.2f} nF/cm2; HF C: {C:.2f} nF/cm2")
print(f"capacitance gain: {100*(C/C_geo-1):.2f} %")
for m10 in (1.0, 5.0, 10.0, 20.0):
    r = 1 / (aB * np.sqrt(pi * m10 * 1e-4))
    L = aB / 4 * (1 - r / RS_CRIT)
    print(f"n={m10:.0f}e10 cm^-2: rs {r:.3f}, dq {L:.3f} nm, "
          f"C {capacitance(d+L):.2f} nF/cm2")
print(f"formal divergence of C at rs = {rs_div:.1f}")
print(f"correlation adds to dq: {dq_corr:.3f} nm")
print(f"dq if fully polarised (HF): {dq_pol:.3f} nm")
print(f"thickness changes electrostatic distance by {d_profile-d:.3f} nm")
print(f"exchange factor from thickness: {avg_thick:.4f}")
print(f"exchange factor from gate screening: {avg_gate:.4f}")
print(f"dq with thickness and gate in exchange: {dq_full:.3f} nm")
print(f"C/C_geo with true profile in both: {d_profile/(d_profile+dq_full):.4f}")
print(f"well-state deformation adds to dq: {dq_def:.4f} nm")
for temp_K in (T, 4.2, 300.0):
    shift = aB / 4 * (thermal_factor(TF / temp_K) - 1)
    print(f"kinetic thermal shift of dq at {temp_K} K: {shift:.3g} nm")
print(f"dq = 0 by kinetic thermal shift alone at {T_zero:.1f} K")
print(f"broadening at {mobility:.0e} cm2/Vs (rough): {broad:.4f} meV")
print(f"confinement energy: {E1:.1f} meV; next level above by {3*E1:.0f} meV")
print(f"confinement/gap (gap {gap_eV} eV, rough): {E1*1e-3/gap_eV:.3f}")
print(f"gate field: {field:.5f} MV/cm; breakdown (rough): {breakdown} MV/cm")
print(f"log10 tunnelling factor, {barrier_eV} eV barrier (rough): {log_tunnel:.0f}")
print("no test failed")
```

Running it gives:

```
exchange energy per electron at rs=1: -0.60021 e^2/(kappa aB)
rs where dmu/dn = 0, numerical: 2.2214; pi/sqrt2: 2.2214
self-energy at kF: -0.63662 e^2 kF/kappa
self-energy slope near kF, offsets 1e-2,1e-3,1e-4 kF: 1.813, 2.543, 3.275 e^2/kappa
test d=2aB, rs=4: C/C_geo from minimisation 1.1112
test d=2aB, rs=4: C/C_geo from formula 1.1112
HF polarised energy lower above rs = 2.0111
HF local spin instability at rs = 2.2214
HF polarised dmu/dn = 0 at rs = 3.1416
unpolarised dmu/dn = 0 with correlation at rs = 2.034
dilute limit rs*(ex+ec): fit -1.067, crystal -1.106 Hartree*
GaAs inputs (rough): mass 0.067 m_e, kappa 12.9
well width 10 nm, gate to centre 100 nm, T 0.3 K
density: 2.0e10 cm^-2
effective Bohr radius: 10.19 nm
rs: 3.916; kF: 0.0354 nm^-1
kinetic Fermi energy: 0.715 meV = 8.29 K
critical density: 6.21e10 cm^-2
kinetic part of dmu/dn: 0.3573 meV per 1e10 cm^-2
exchange part of dmu/dn: -0.6298 meV per 1e10 cm^-2
total dmu/dn: -0.2725 meV per 1e10 cm^-2
1/K = n^2 dmu/dn: -17.46 nN/m
length dq: -1.943 nm
geometric C: 114.22 nF/cm2; HF C: 116.48 nF/cm2
capacitance gain: 1.98 %
n=1e10 cm^-2: rs 5.537, dq -3.802 nm, C 118.73 nF/cm2
n=5e10 cm^-2: rs 2.476, dq -0.292 nm, C 114.55 nF/cm2
n=10e10 cm^-2: rs 1.751, dq 0.539 nm, C 113.61 nF/cm2
n=20e10 cm^-2: rs 1.238, dq 1.127 nm, C 112.95 nF/cm2
formal divergence of C at rs = 89.4
correlation adds to dq: -0.796 nm
dq if fully polarised (HF): -1.255 nm
thickness changes electrostatic distance by -1.033 nm
exchange factor from thickness: 0.8950
exchange factor from gate screening: 0.9949
dq with thickness and gate in exchange: -1.449 nm
C/C_geo with true profile in both: 1.0149
well-state deformation adds to dq: -0.0085 nm
kinetic thermal shift of dq at 0.3 K: 2.52e-12 nm
kinetic thermal shift of dq at 4.2 K: 0.411 nm
kinetic thermal shift of dq at 300.0 K: 90.9 nm
dq = 0 by kinetic thermal shift alone at 9.9 K
broadening at 1e+06 cm2/Vs (rough): 0.0173 meV
confinement energy: 56.1 meV; next level above by 168 meV
confinement/gap (gap 1.5 eV, rough): 0.037
gate field: 0.00281 MV/cm; breakdown (rough): 0.4 MV/cm
log10 tunnelling factor, 0.3 eV barrier (rough): -60
no test failed
```
